\section*{Unit Determinant and Energy Balance in Resist Thin-Film Stacks}

\section{Two stacks with the same determinant}

Light of vacuum wavelength 248 nm falls at $30^\circ$ on three films: a top coat, a resist and an underlayer. With electric field perpendicular to the plane of incidence, the stack reflects a fraction $R=0.0281$ of the power and transmits $T=0.9719$. The sum is one. If the resist is given an extinction coefficient of 0.02, the sum falls to $0.8118$. Yet the characteristic matrix, which connects the fields at the two faces of the stack, has determinant one in both cases. Why does the determinant ignore the absorption, and what does it contribute to the energy balance?

The determinant expresses a property that absorption leaves intact. The sum rule needs a second property, which absorption destroys.

\section{Assumptions and field equations}

The films fill $0<z<D$ and are uniform in $x$ and $y$. They are linear, local, isotropic and nonmagnetic, with relative permittivity $\varepsilon(z)=(n+i\kappa)^2$, piecewise continuous and bounded away from zero. The time factor is $e^{-i\omega t}$, so $\kappa\ge 0$ means absorption. A plane wave arrives from a transparent medium of index $n_0$ at angle $\theta_0<90^\circ$. All fields vary along $x$ as $e^{ik_0\beta x}$, with $k_0=2\pi/\lambda$ and $\beta=n_0\sin\theta_0$; uniformity in $x$ keeps $\beta$ the same in every layer. The exit medium has permittivity $\varepsilon_s\neq\beta^2$, which excludes a wave leaving at grazing angle.

With $\mathbf h=Z_0\mathbf H$, where $Z_0$ is the vacuum impedance, Maxwell's curl equations are
\begin{equation}
\nabla\times\mathbf E=ik_0\mathbf h,\qquad
\nabla\times\mathbf h=-ik_0\varepsilon\mathbf E .
\end{equation}
A prime denotes $d/dz$. Since nothing depends on $y$, the equations separate into two sets.

For s polarization the fields are $E_y,h_x,h_z$, and
\begin{equation}
-E_y'=ik_0h_x,\quad \beta E_y=h_z,\quad
h_x'-ik_0\beta h_z=-ik_0\varepsilon E_y .
\end{equation}
Set $U=E_y$ and $V=-h_x$. The first equation gives $U'=ik_0V$. Inserting $h_z=\beta U$ in the third gives $V'=ik_0(\varepsilon-\beta^2)U$.

For p polarization the fields are $E_x,E_z,h_y$, and
\begin{equation}
E_x'-ik_0\beta E_z=ik_0h_y,\quad h_y'=ik_0\varepsilon E_x,\quad
\beta h_y=-\varepsilon E_z .
\end{equation}
Set $U=E_x$ and $V=h_y$. Then $E_z=-\beta V/\varepsilon$, and the first equation becomes $U'=ik_0(1-\beta^2/\varepsilon)V$.

Both cases have the form
\begin{equation}
U'=ik_0aV,\qquad V'=ik_0bU, \label{eq:system}
\end{equation}
\begin{equation}
\text{s: } a=1,\ b=\varepsilon-\beta^2;\qquad
\text{p: } a=1-\beta^2/\varepsilon,\ b=\varepsilon .
\end{equation}
As tangential field components, $U$ and $V$ are continuous at every interface. The time-averaged power flux along $z$ is
\begin{equation}
S_z=\tfrac12\mathrm{Re}(E_xH_y^*-E_yH_x^*)
=\frac{1}{2Z_0}\mathrm{Re}(UV^*). \label{eq:flux}
\end{equation}

The characteristic matrix $M$ is defined by
\begin{equation}
\begin{pmatrix}U(0)\\V(0)\end{pmatrix}
=M\begin{pmatrix}U(D)\\V(D)\end{pmatrix}. \label{eq:M}
\end{equation}
Its columns are the values at $z=0$ of the two solutions that equal $(1,0)$ and $(0,1)$ at $z=D$. For several layers, $M=M_1M_2\cdots M_N$, counted from the incident side.

\section{Theorem}

\textbf{Theorem.} Under these assumptions:

(i) $\det M=1$, for real or complex $\varepsilon(z)$.

(ii) If $\varepsilon(z)$ is real throughout the stack and the exit medium is transparent, then $R+T=1$ for each polarization, where $R$ and $T$ are the reflected and transmitted fractions of the incident flux along $z$.

Three lemmas prepare the proof.

\subsection{The determinant}

\textbf{Lemma 1.} $\det M=1$.

\textit{Proof.} Let $(U_1,V_1)$ and $(U_2,V_2)$ solve (\ref{eq:system}), and let $W=U_1V_2-U_2V_1$. Then
\begin{align}
W'&=U_1'V_2+U_1V_2'-U_2'V_1-U_2V_1' \nonumber\\
&=ik_0(aV_1V_2+bU_1U_2-aV_2V_1-bU_2U_1)=0 .
\end{align}
Continuity of $U$ and $V$ carries $W$ unchanged across interfaces. For the two solutions that define the columns of $M$, $W(D)=1$ and $W(0)=\det M$. Hence $\det M=1$. $\square$

No complex conjugate appears in $W$, so the cancellation does not care whether $a$ and $b$ are real. The flux (\ref{eq:flux}) does contain a conjugate, and that is why it responds to absorption while the determinant does not.

\subsection{The lossless form}

\textbf{Lemma 2.} If $\varepsilon(z)$ is real, $M$ has real diagonal and imaginary off-diagonal elements:
\begin{equation}
M=\begin{pmatrix}m_{11}&im_{12}\\ im_{21}&m_{22}\end{pmatrix},
\qquad m_{jk}\ \text{real}. \label{eq:form}
\end{equation}

\textit{Proof.} Now $a$ and $b$ are real. Writing $V=iv$ in (\ref{eq:system}) gives
\begin{equation}
U'=-k_0av,\qquad v'=k_0bU ,
\end{equation}
a system with real coefficients. The data $(U,v)=(1,0)$ at $D$ therefore produce real $U(0)$ and $v(0)$, and the first column of $M$ is $(U(0),iv(0))$. The data $(U,v)=(0,1)$ also produce real values, but correspond to $(U,V)=(0,i)$. Dividing that solution by $i$ gives the second column, $(-iU(0),v(0))$. $\square$

The proof does not ask for the sign of $\varepsilon-\beta^2$. Layers in which the wave is evanescent are included.

\textbf{Uniform layer.} For constant $\varepsilon$ and thickness $d$, collect the coefficients in
\begin{equation}
A=\begin{pmatrix}0&a\\b&0\end{pmatrix},\qquad
A^2=ab\,I=q^2I,\qquad q^2=\varepsilon-\beta^2 .
\end{equation}
The product $ab$ is the same for both polarizations. The solution of (\ref{eq:system}), read from bottom to top, is $M_j=e^{-ik_0dA}$. Even powers of $A$ in the series are multiples of $I$, and odd powers are multiples of $A$, so
\begin{equation}
M_j=\cos\delta\,I-\frac{i\sin\delta}{q}A,\qquad \delta=k_0qd .
\end{equation}
A forward wave $e^{ik_0qz}$ obeys $qU=aV$. Its admittance is thus $\eta=V/U=q/a$, which is $q$ for s and $\varepsilon/q$ for p. Since $a/q=1/\eta$ and $b/q=q/a=\eta$,
\begin{equation}
M_j=\begin{pmatrix}\cos\delta&-i\sin\delta/\eta\\
-i\eta\sin\delta&\cos\delta\end{pmatrix}. \label{eq:layer}
\end{equation}
Its determinant is $\cos^2\delta-(-i)^2\sin^2\delta=\cos^2\delta+\sin^2\delta=1$, an identity that holds for complex $\delta$ too. As $q\to0$, $\sin\delta/q\to k_0d$ and $M_j\to I-ik_0dA$. The determinant is then $1+k_0^2d^2ab=1$, because $ab=0$.

\subsection{Reflection and transmission}

\textbf{Lemma 3.} Let $\eta_0$ and $\eta_s$ be the admittances of the incident and exit media, and
\begin{equation}
B=M_{11}+M_{12}\eta_s,\qquad C=M_{21}+M_{22}\eta_s. \label{eq:BC}
\end{equation}
Then
\begin{equation}
1-R=\frac{4\eta_0\,\mathrm{Re}(BC^*)}{|\eta_0B+C|^2},\qquad
T=\frac{4\eta_0\,\mathrm{Re}\,\eta_s}{|\eta_0B+C|^2}. \label{eq:RT}
\end{equation}

\textit{Proof.} Give the incident wave tangential electric amplitude 1, and let $r$ and $t$ be the reflected and transmitted amplitudes of $U$. Reversing a wave changes the sign of $q$ and hence of $V/U$. At the top, $U=1+r$ and $V=\eta_0(1-r)$; at the bottom, $U=t$ and $V=\eta_st$. Equation (\ref{eq:M}) gives
\begin{equation}
1+r=Bt,\qquad \eta_0(1-r)=Ct .
\end{equation}
Multiplying the first by $\eta_0$ and adding the second eliminates $r$; then $r=Bt-1$:
\begin{equation}
t=\frac{2\eta_0}{\eta_0B+C},\qquad r=\frac{\eta_0B-C}{\eta_0B+C}.
\end{equation}
Because $\eta_0$ is real, the flux at the top is proportional to
\begin{equation}
\mathrm{Re}[(1+r)\eta_0(1-r^*)]=\eta_0(1-|r|^2),
\end{equation}
the cross term $r-r^*$ being imaginary. Incident and reflected fluxes therefore separate, and $R=|r|^2$. The transmitted flux is proportional to $|t|^2\mathrm{Re}\,\eta_s$, so $T=|t|^2\mathrm{Re}\,\eta_s/\eta_0$. This is the second formula in (\ref{eq:RT}). The first follows from $|X+Y|^2-|X-Y|^2=4\,\mathrm{Re}(XY^*)$ with $X=\eta_0B$ and $Y=C$.

The denominator cannot vanish. The quantity $\mathrm{Re}(BC^*)$ is the flux at the top when $t=1$, and in a passive stack it is not negative: the flux leaving at the bottom is $\mathrm{Re}\,\eta_s\ge0$, and absorption can only lower the flux from top to bottom, as the derivative of $\mathrm{Re}(UV^*)$ in the proof of Corollary 1 shows directly from (\ref{eq:system}). If $\eta_0B+C$ were zero, the same identity would give $|\eta_0B-C|^2=-4\eta_0\mathrm{Re}(BC^*)\le0$. Then $B=C=0$, which is impossible because the invertible $M$ acts on the nonzero vector $(1,\eta_s)$. $\square$

\section{Proof of the theorem}

Part (i) is Lemma 1. For part (ii), insert (\ref{eq:form}) in (\ref{eq:BC}):
\begin{equation}
B=m_{11}+im_{12}\eta_s,\qquad C^*=-im_{21}+m_{22}\eta_s^* .
\end{equation}
The product is
\begin{align}
BC^*={}&m_{11}m_{22}\eta_s^*+m_{12}m_{21}\eta_s \nonumber\\
&-im_{11}m_{21}+im_{12}m_{22}|\eta_s|^2 .
\end{align}
The second line is imaginary, while $\eta_s$ and $\eta_s^*$ have the same real part. Therefore
\begin{equation}
\mathrm{Re}(BC^*)=(m_{11}m_{22}+m_{12}m_{21})\,\mathrm{Re}\,\eta_s
=\det M\;\mathrm{Re}\,\eta_s, \label{eq:key}
\end{equation}
where the plus sign comes from $-(im_{12})(im_{21})=m_{12}m_{21}$. With (\ref{eq:RT}),
\begin{equation}
1-R=(\det M)\,T. \label{eq:balance}
\end{equation}
Lemma 1 turns this into $R+T=1$. $\square$

\textbf{Remark 1: what each ingredient does.} Lemma 2 makes the entering flux proportional to the leaving flux, and the determinant is the factor of proportionality. If $T\neq0$, a matrix of lossless form with another determinant breaks the balance. One such trial matrix, with $m_{11}=0.9643$, $m_{12}=0.9168$, $m_{21}=0.6689$, $m_{22}=0.1101$ (rounded), placed between admittances $\eta_0=1.6412$ and $\eta_s=1.1844$, has $\det M=0.7195$, $R=0.3744$ and $T=0.8695$. Here $(1-R)/T=0.7195$ as (\ref{eq:balance}) demands, but $R+T=1.2439$. No stack covered by the theorem has this matrix.

\textbf{Remark 2: the outer media.} If the incident medium absorbed, $\eta_0$ would be complex and the flux at the top would contain the extra term $2\,\mathrm{Im}\,r\,\mathrm{Im}\,\eta_0$. Incident and reflected powers would no longer add separately. The exit medium is less critical: (\ref{eq:key}) holds for any complex $\eta_s$, so the flux crossing $z=D$ still balances. In an absorbing exit medium, however, that flux decays with depth, and $T$ would depend on where it is measured.

\textbf{Remark 3: no films.} For $D\to0$, $M=I$, $B=1$ and $C=\eta_s$. Then
\begin{equation}
R=\left(\frac{\eta_0-\eta_s}{\eta_0+\eta_s}\right)^2,\qquad
T=\frac{4\eta_0\eta_s}{(\eta_0+\eta_s)^2}
\end{equation}
for a propagating exit wave, and the sum is one. Lossless films can change the division of power between $R$ and $T$, but not the total.

\section{The lossless resist stack}

The model parameters are $n_0=1.00$, exit index 1.50, and films of index 1.45, 1.75 and 2.00 with thicknesses 30, 200 and 60 nm. At $30^\circ$, $\beta=0.5$. For the resist,
\begin{equation}
q=\sqrt{1.75^2-0.5^2}=1.6771,\qquad
\delta=\frac{2\pi(1.6771)(200)}{248}=8.498\ \text{rad}.
\end{equation}
The s admittance equals $q$; the p admittance is $1.75^2/1.6771=1.8261$. Multiplying the three matrices (\ref{eq:layer}) for s polarization gives
\begin{equation}
M=\begin{pmatrix}1.18287&-0.01561\,i\\0.31265\,i&0.84952\end{pmatrix}.
\end{equation}
From these rounded entries, $\det M=1.00487-0.00488=0.99999$, which is one within their rounding.

With $\eta_0=0.86603$ and $\eta_s=1.41421$, (\ref{eq:BC}) gives $B=1.18287-0.02207i$ and $C=1.20141+0.31265i$. The product of the real parts plus that of the imaginary parts is
\begin{equation}
\mathrm{Re}(BC^*)=1.42111-0.00690=1.41421=\eta_s ,
\end{equation}
as (\ref{eq:key}) requires. Next, $|\eta_0B+C|^2=5.0404$ and $|\eta_0B-C|^2=0.1414$, so
\begin{equation}
T=\frac{4(0.86603)(1.41421)}{5.0404}=0.9719,\quad
R=\frac{0.1414}{5.0404}=0.0281 .
\end{equation}
For p polarization the values are $R=0.0140$ and $T=0.9860$. Without films, Remark 3 gives $R=0.058$ for s and $0.025$ for p. These films thus roughly halve the reflectance, and the power removed from $R$ appears in $T$.

Lemmas 1 and 2 do not need uniform layers. A 150 nm film whose index rises linearly from 1.5 at the incident side to 1.9 at the exit side, between the same outer media, gives $R=0.0150$ and $T=0.9850$ for s polarization. Its matrix was found by integrating (\ref{eq:system}) numerically, without the layer formula.

\section{Absorption and reversal}

\textbf{Corollary 1.} For an absorbing stack between transparent media,
\begin{equation}
1-R-T=\frac{k_0}{\eta_0}\int_0^D\mathrm{Im}\,\varepsilon\;|\mathbf E|^2\,dz,
\label{eq:absorption}
\end{equation}
where the incident wave has tangential electric amplitude 1.

\textit{Proof.} From (\ref{eq:system}),
\begin{align}
\frac{d}{dz}\mathrm{Re}(UV^*)
&=\mathrm{Re}(ik_0a|V|^2-ik_0b^*|U|^2) \nonumber\\
&=-k_0\left(\mathrm{Im}\,a\,|V|^2+\mathrm{Im}\,b\,|U|^2\right).
\end{align}
For s, the bracket is $\mathrm{Im}\,\varepsilon\,|E_y|^2$. For p, $\mathrm{Im}\,a=\beta^2\mathrm{Im}\,\varepsilon/|\varepsilon|^2$ and $|E_z|^2=\beta^2|V|^2/|\varepsilon|^2$, so it is $\mathrm{Im}\,\varepsilon(|E_z|^2+|E_x|^2)$. Integrate from 0 to $D$; the end values of $\mathrm{Re}(UV^*)$ are $\eta_0(1-R)$ and $\eta_0T$. $\square$

With $\kappa=0.02$ in the resist, s polarization gives $R=0.0259$ and $T=0.7859$. The deficit is $0.1882$, and the integral (\ref{eq:absorption}), evaluated from the fields, gives the same value. The element $M_{11}$ has become $1.1904+0.0157i$: the lossless form is gone, although the determinant is still one. A check of the determinant alone therefore cannot certify that a stack conserves optical power.

For this weakly reflecting stack, a single-pass estimate comes close to the deficit. To first order in $\kappa$, $\mathrm{Im}\,q=n\kappa/q=0.035/1.677=0.0209$. Neglecting reflections, the absorbed fraction is $1-e^{-2k_0d\,\mathrm{Im}\,q}=1-e^{-0.21}=0.19$, close to the computed 0.188 for s and 0.190 for p. This is the power deposited in the resist, the one absorbing layer here. The estimate relies on the transparent, weakly reflecting exit medium of the model. On a strongly reflecting substrate it fails: with exit index $1.57+3.57i$, roughly that of silicon at this wavelength, the same films absorb 0.228 for s and 0.245 for p, and for resist thicknesses from 150 to 250 nm the exact value exceeds the estimate by about 20 to 80 percent.

\textbf{Corollary 2.} If both outer media are transparent and the waves in them propagate, $T$ is the same for incidence from either side at the same $\beta$, even if the films absorb.

\textit{Proof.} Reversing the stack replaces $z$ by $D-z$ and $V$ by $-V$, which preserves (\ref{eq:system}). With $\sigma=\mathrm{diag}(1,-1)$, the reversed matrix is
\begin{equation}
\widetilde M=\sigma M^{-1}\sigma
=\frac{1}{\det M}\begin{pmatrix}M_{22}&M_{12}\\M_{21}&M_{11}\end{pmatrix},
\end{equation}
and $\det M=1$ removes the prefactor. The denominator of $t$ is
\begin{equation}
\eta_0M_{11}+\eta_0\eta_sM_{12}+M_{21}+\eta_sM_{22}.
\end{equation}
Exchanging $\eta_0$ with $\eta_s$ and $M_{11}$ with $M_{22}$ leaves it unchanged. The numerator $4\eta_0\eta_s$ of $T$ is symmetric as well. $\square$

The absorbing stack shows this for s polarization: $T=0.7859$ from both sides, but $R=0.0259$ from the top and $0.0208$ from the exit side. The absorbed fractions differ accordingly. Without absorption, $R=1-T$ forces the reflectances to agree too. So the unit determinant retains a physical meaning when $R+T<1$: it secures equal transmittance in the two directions.

\section{Evanescent layers and total reflection}

When $\beta^2>\varepsilon$ in a lossless layer, $q=i\gamma$ with $\gamma>0$, and $\eta$ is imaginary. A single evanescent wave carries no flux along $z$, since $\mathrm{Re}(UV^*)=|U|^2\mathrm{Re}\,\eta=0$. A finite layer holds two waves,
\begin{equation}
U=Pe^{-k_0\gamma z}+Qe^{k_0\gamma z},\quad
V=\eta\,(Pe^{-k_0\gamma z}-Qe^{k_0\gamma z}).
\end{equation}
Writing $\eta=ig$ with real $g$, the terms in $|P|^2$ and $|Q|^2$ drop out, and
\begin{equation}
\mathrm{Re}(UV^*)=g\,\mathrm{Im}(QP^*-PQ^*)=2g\,\mathrm{Im}(QP^*).
\end{equation}
The exponentials cancel in the cross terms, so the flux is independent of $z$. Power can tunnel through the layer without loss.

As an example, take incidence from index 1.50 at $60^\circ$, so $\beta=1.299$, onto 200 nm of index 1.75 followed by a 40 nm gap of index 1.00. In the gap $q=0.829i$. If the exit index is 1.50, s polarization gives $R=0.572$ and $T=0.428$, and p polarization gives $0.665$ and $0.335$. Each pair adds to one.

If the exit index is 1.00, the evanescent wave continues without end. Then $\mathrm{Re}\,\eta_s=0$, so $T=0$ by (\ref{eq:RT}), and (\ref{eq:balance}) gives $R=1$. The field beyond the stack is not zero; it carries no average power along $z$.

For light arriving from the incident side, the reflectances and transmittances of the uniform-layer stacks were tested against a separate solution for all wave amplitudes, obtained from the interface conditions without characteristic matrices. The determinants of the resist stacks and of the graded film were also obtained by direct integration of the field equations, so their unit value is not built in through (\ref{eq:layer}). In floating-point arithmetic this value survives only while the matrix elements stay moderate: for a 1000 nm gap in the tunnelling example the elements grow to about $10^9$, and rounding in double precision destroys the computed determinant.

\section*{Computed results}
\begin{verbatim}
wavelength 248 nm, angle 30 deg, beta 0.5000
index of incident medium 1.00, of exit medium 1.50
top coat: n 1.45, d 30 nm, q 1.36107, delta 1.03450 rad, eta_s 1.36107, eta_p 1.54475
resist: n 1.75, d 200 nm, q 1.67705, delta 8.49776 rad, eta_s 1.67705, eta_p 1.82612
underlayer: n 2.00, d 60 nm, q 1.93649, delta 2.94371 rad, eta_s 1.93649, eta_p 2.06559
--- lossless stack, s polarization ---
eta incident 0.86603, eta exit 1.41421
M11 1.18287, M12 -0.01561 i, M21 0.31265 i, M22 0.84952
B 1.18287-0.02207j, C 1.20141+0.31265j, Re(B C*) 1.41421
r -0.09749-0.13620j, t 0.76487-0.10087j
det M (integrated fields) 1.0000000, |Im det M| below 1e-7: True
R 0.028054, T 0.971946, R+T 1.000000
--- absorbing stack, s polarization ---
resist kappa 0.02; M11 1.19043+0.01571j, M12 0.07582-0.01592j
M21 0.14529+0.31475j, M22 0.85359+0.00684j
1-R-T 0.188170, absorption integral 0.188170
from the exit side: R 0.020806, T 0.785939
det M (integrated fields) 1.0000000, |Im det M| below 1e-7: True
R 0.025890, T 0.785939, R+T 0.811830
--- lossless stack, p polarization ---
eta incident 1.15470, eta exit 1.59099
M11 1.14237, M12 -0.00151 i, M21 0.31100 i, M22 0.87578
B 1.14237-0.00240j, C 1.39336+0.31100j, Re(B C*) 1.59099
r -0.04001-0.11113j, t 0.84055-0.09551j
det M (integrated fields) 1.0000000, |Im det M| below 1e-7: True
R 0.013951, T 0.986049, R+T 1.000000
--- absorbing stack, p polarization ---
resist kappa 0.02; M11 1.14951+0.01476j, M12 0.06720-0.00169j
M21 0.16451+0.31303j, M22 0.88010+0.00676j
1-R-T 0.190062, absorption integral 0.190062
from the exit side: R 0.011401, T 0.798100
det M (integrated fields) 1.0000000, |Im det M| below 1e-7: True
R 0.011838, T 0.798100, R+T 0.809938
--- graded lossless layer, n from 1.5 to 1.9 over 150 nm ---
s: det M 1.0000000, R 0.014962, T 0.985038
p: det M 1.0000000, R 0.003795, T 0.996205
--- incident index 1.50 at 60 deg, beta 1.29904; layers: n 1.75, 200 nm and n 1.00, 40 nm ---
q in the low-index gap 0.82916 i
exit index 1.50, s: R 0.571543, T 0.428457
exit index 1.50, p: R 0.665250, T 0.334750
exit index 1.00, s: R 1.000000, T 0.000000
exit index 1.00, p: R 1.000000, T 0.000000
--- last random matrix of lossless form, det M not 1 ---
det M 0.71950, R 0.37443, T 0.86945, (1-R)/T 0.71950
\end{verbatim}
